Large-Cell Expansion of a Periodic Hydrogenic Donor Level

**Result and conventions**

An electron bound to one donor in a periodic cell also feels the repeated images of that donor and the uniform charge that neutralizes them. For a simple cubic cell of edge L, with the average potential set to zero, the centre of the lowest donor band is

E₀(L) = −1/2 + α/L − 2π/L³ − (43π²/3)/L⁶ + O(L⁻⁹),  α = 2.8373.  (1)

The first three terms are called the three-term formula below. The fourth gives the leading error of that formula in a large cell. Terms that fall exponentially with L are left out of (1) and are treated separately below.

The model is one electron of isotropic mass m (in units of the free-electron mass) in a medium of dielectric constant ε. In atomic units its Hamiltonian near a single donor is −∇²/(2m) − 1/(εr). With r = (ε/m)ρ, the kinetic term becomes −(m/ε²)∇²/2, with derivatives now taken with respect to ρ, and the potential becomes −(m/ε²)/ρ. Both carry the same factor, so the problem is hydrogen with the units

a* = (ε/m) a_B,  Ha* = (m/ε²) Ha.  (2)

All formulas below use these effective units. The isolated donor has energy −1/2 and the ground state ψ₀ = e^(−r)/√π.

The donors are bare charges +1 at the lattice vectors T. The images carry no electrons of their own; a uniform background of density −1/L³ makes each cell neutral. This is the electrostatic setting of a charged-defect supercell. The potential energy of the electron is V = −φ, where φ is the electrostatic potential with zero cell average:

φ(r) = Σ_{G≠0} 4π e^(iG·r)/(L³G²).  (3)

The sum runs over reciprocal lattice vectors. Leaving out G = 0 is what sets the average to zero. In a small cell this puts the edge of the host band, where a free electron would start, close to zero energy. In the larger cells where (1) applies, the donors disturb that edge, and zero energy no longer marks where a free electron starts. Equation (1) therefore gives the level relative to the average potential, not a binding energy.

**The potential near one donor**

Poisson's equation for (3) is

∇²φ = −4π[Σ_T δ(r − T) − 1/L³].  (4)

Inside the sphere r < L there is one point charge, at the origin. The function 1/r accounts for it, because ∇²(1/r) = −4πδ(r). The background requires a function with Laplacian 4π/L³. Since ∇²r² = 6, the function 2πr²/(3L³) serves. What remains of φ is regular and has zero Laplacian for r < L, so it is a sum of solid harmonics r^l Y_lm.

The lattice has full cubic symmetry about the donor. Inversion removes every odd l. For l = 2 the five harmonics are combinations of xy, yz, zx, x² − y² and 3z² − r², and no combination is invariant under all cubic rotations. The first angular term therefore has l = 4. The potential scales as 1/L when all lengths scale with L, which fixes the powers:

V(r) = −1/r + α/L − 2πr²/(3L³) + O(r⁴/L⁵), the last part having l ≥ 4.  (5)

The signs have a direct meaning. The background is negative and repels the electron, which raises the energy at the donor. The repulsion weakens as the electron moves away from the centre of its cell, so the r² term is negative.

An average of (5) over directions removes all terms with l ≥ 4. Evaluating the lattice potential on a sphere of radius 0.4L and averaging gives the coefficient 2.094395 for r²/L³ in φ, equal to 2π/3 to the digits shown.

**The constant α**

The sum (3) converges slowly at a point charge. Ewald's method splits each point potential as

1/r = erfc(√η r)/r + erf(√η r)/r,  (6)

with any η > 0. The second part is the potential of a Gaussian charge, whose Fourier series carries the factor e^(−G²/4η) and converges fast. The first part is short-ranged and is summed over the lattice directly. Its cell average must be removed:

(1/L³) ∫₀^∞ 4πr² [erfc(√η r)/r] dr = (4π/L³)·1/(4η) = π/(ηL³).  (7)

Hence

φ(r) = Σ_T erfc(√η|r−T|)/|r−T| + (4π/L³) Σ_{G≠0} e^(−G²/4η) e^(iG·r)/G² − π/(ηL³).  (8)

By (5), −α/L is the limit of φ − 1/r at r = 0. In the term T = 0 this subtraction leaves −erf(√η r)/r, which tends to −2√(η/π). Now choose η = π/L² and write T = Ln and G = 2πn/L with integer vectors n. Then π/(ηL³) = 1/L, 2√(η/π) = 2/L, 4π/(L³G²) = 1/(πLn²) and G²/4η = πn². The result is

α = 3 − Σ_{n≠0} [ erfc(√π n)/n + e^(−πn²)/(πn²) ] = 2.837297.  (9)

A different summation shows where this number comes from. Combine each donor with the cube of background around it. Such a cell is neutral and, by cubic symmetry, has no dipole or quadrupole, so the potentials of distant cells fall fast enough to be added directly. This sum does not have zero average. For a neutral cubic charge ρ(r), expanding its Fourier transform at small k gives ρ(k) = −(k²/6)∫ρr² d³r + …, and multiplying by 4π/k² gives the integrated potential. The average in the crystal is therefore

φ̄ = −(2π/3L³) ∫ρ r² d³r.  (10)

The point charge contributes nothing to the integral. The background contributes −(1/L³)∫r² d³r = −3·L²/12 = −L²/4. So φ̄ = π/(6L), and this must be subtracted. The home cube of background gives −2.38008/L at its centre, and the other cells together give +0.06638/L. Thus

α = 2.38008 − 0.06638 + π/6 = 2.83730,  (11)

in agreement with (9). Most of the shift comes from the electron's own cube of background, and a further part, π/6, from the choice of zero.

**First order: the L⁻³ term**

Let λ = −2π/(3L³). Apart from the angular terms, (5) is the hydrogen potential plus the constant α/L plus λr². The constant shifts the level by α/L and leaves the state unchanged. For the rest we need the moments of ψ₀:

⟨rⁿ⟩ = 4∫₀^∞ r^(n+2) e^(−2r) dr = (n+2)!/2^(n+1).  (12)

For n = 2 this is 24/8 = 3. The first-order shift is

3λ = −2π/L³.  (13)

The terms with l ≥ 4 have zero expectation value in a spherical state. Equation (5) holds for r < L, but the density beyond that radius is of order e^(−2L) times powers of L, so it affects no inverse power of L.

**Second order: the L⁻⁶ term**

Write the first-order change of the state as λfψ₀. It obeys

(H₀ + 1/2) fψ₀ = −(r² − 3)ψ₀.  (14)

Since ψ₀′ = −ψ₀, the left side equals −(1/2)ψ₀[f″ + 2f′/r − 2f′]; the terms without a derivative of f cancel because ψ₀ is an eigenstate. Hence

f″ + 2f′/r − 2f′ = 2r² − 6.  (15)

Try f′ = −r² − 2r. Then f″ = −2r − 2, 2f′/r = −2r − 4 and −2f′ = 2r² + 4r. Their sum is 2r² − 6, as required. Integration gives

f = −r³/3 − r² + c.  (16)

The state correction must be orthogonal to ψ₀, so ⟨f⟩ = 0. From (12), ⟨r³⟩ = 15/2, hence c = 5/2 + 3 = 11/2. With ⟨r⁴⟩ = 45/2 and ⟨r⁵⟩ = 315/4, the second-order coefficient is

⟨r²f⟩ = −(1/3)(315/4) − 45/2 + (11/2)·3 = −129/4.  (17)

Multiplication by λ² = 4π²/(9L⁶) gives

−(129/4)·4π²/(9L⁶) = −(43π²/3)/L⁶ = −141.46/L⁶.  (18)

The next power follows from the same f, because the third-order energy needs the first-order state and no more. Its coefficient is ⟨f²(r² − 3)⟩. Squaring (16) gives

f² = r⁶/9 + 2r⁵/3 + r⁴ − 11r³/3 − 11r² + 121/4.  (19)

The moments (12) yield ⟨f²r²⟩ = 1602 and ⟨f²⟩ = 319/4, so the coefficient is 1602 − 957/4 = 5451/4. The third-order term is

(5451/4)λ³ = −(3634π³/9)/L⁹ ≈ −1.25×10⁴/L⁹.  (20)

The l = 4 potential, of size r⁴/L⁵, first acts in second order and gives a term in L⁻¹⁰. This completes (1).

**Which level the formula describes**

In a periodic crystal the donor states form a band,

E(k) = Σ_T E_T e^(ik·T).  (21)

The coefficient E₀, which is the average over the Brillouin zone, is the quantity in (1). The others describe tunnelling between donors. They decay exponentially because the wave function at the neighbouring donor has fallen by e^(−L).

If E₁ denotes the coefficient for the six nearest neighbours, the level at Γ is E₀ + 6E₁ and the level at the zone corner R, k = (π/L)(1,1,1), is E₀ − 6E₁, apart from more distant hops. The width from Γ to R is thus 12|E₁|. Plane-wave diagonalization gives 3.61×10⁻³ Ha* at L = 10 and 5.86×10⁻⁴ Ha* at L = 12. At the cutoffs used, the poorly resolved cusp makes both widths too large by one to a few per cent, so their third digit is not converged. The logarithm of their ratio is 1.82. A trial law L e^(−L) predicts 2 − ln(12/10) = 1.82. Two cell sizes support this law but do not establish its prefactor for all L.

The Γ level lies half a width below the centre. At L = 10 this is 1.8×10⁻³ Ha*, compared with 6.3×10⁻³ Ha* for the L⁻³ term. A calculation at Γ alone would therefore misjudge that term by more than a quarter.

A better point is k = (π/2L)(1,1,1). With T = L(n₁,n₂,n₃), the signs ±nᵢ are equivalent by symmetry, so each nonzero component enters through 2cos(πnᵢ/2). This vanishes for odd nᵢ. All hops with an odd component drop out, and the nearest survivors have length 2L.

The Schrödinger equation was solved at this point with Bloch sums of 17 s-type Gaussians. The error of that basis for the free donor, 7.7×10⁻⁸ Ha*, was subtracted. The energies in Ha* are:

L = 10: solved −0.222708, three terms −0.222553
L = 14: solved −0.299645, three terms −0.299626
L = 20: solved −0.358923, three terms −0.358921

At L = 20, subtracting −1/2 + α/L and multiplying by L³ gives −6.3011. The predicted limit is −2π = −6.2832, and the L⁻⁶ term adds −141.46/20³ = −0.0177, which accounts for all but about 0.0002 of the difference. At L = 14, what is left after three terms, multiplied by L⁶, is −146.4. Equation (18) gives −141.46 and (20) adds −4.6, for a total of −146.0.

The s-type basis contains little of the l = 4 distortion about a donor, which would lower the level by about 2×10⁻⁶ Ha* at L = 10 and by less than 10⁻⁷ Ha* at L = 14. Plane waves have no such restriction, but they describe the cusp at the nucleus poorly. With the same largest wave vector in two cells most of that cusp error cancels in the energy difference. Taking the mean of the Γ and R levels to remove nearest-neighbour hopping, plane waves give E(16) − E(12) = −0.05694 Ha*. The Gaussians give −0.05697 Ha*. The disagreement, 3×10⁻⁵ Ha*, is small beside the 2.1×10⁻³ Ha* that the L⁻³ term contributes to this difference.

**The opposite limit: a small cell**

When L is much smaller than the effective Bohr radius, the electron cannot localize on one donor. At Γ the starting state is then a constant, and V is a weak perturbation that couples it to plane waves with G = 2πn/L. From (3),

V_G = −4π/(L³G²) = −1/(πLn²),  G²/2 = 2π²n²/L².  (22)

The first-order shift is zero because the average of V is zero. In second order

E(Γ) = −Σ_{n≠0} V_G²/(G²/2) = −(1/2π⁴) Σ_{n≠0} 1/n⁶.  (23)

The powers of L cancel: a smaller cell has stronger Fourier components, but also larger kinetic energies. The level tends to a constant, and it is the displaced edge of the host band. The L-dependent terms of (1), by contrast, diverge as L → 0. A level slightly below zero in a small cell is thus no evidence of a bound donor state, and the large-cell correction must not be applied to it.

**Images that carry their own electrons**

Suppose now that every donor holds an electron in the state ψ₀ and that there is no background. The potential of a 1s cloud plus its nucleus is e^(−2r)(1 + 1/r). The images are neutral and short-ranged, so at large L their direct effect on the home electron is exponentially small. The choice of zero still matters. The average potential energy is

−(1/L³) ∫₀^∞ 4πr²(1 + 1/r)e^(−2r) dr = −(4π/L³)(1/4 + 1/4) = −2π/L³.  (24)

Setting the average to zero adds the opposite constant, so in this frozen-cloud model, with the electron's repulsion from its own cloud excluded from its Hamiltonian,

E = −1/2 + 2π/L³ + exponentially small terms.  (25)

The 1/L term has gone. It belongs to charged images with a background, and subtracting it from a level computed with neutral images would create an error of that size.

**A shallow donor in GaAs**

GaAs suits the model because its lowest conduction valley is single and nearly isotropic. Take the rough typical values m = 0.067 and ε = 12.9. This ε is a room-temperature value; near 4 K it is closer to 12.4–12.5, which would deepen the isolated level to 5.8–5.9 meV, so the digits below illustrate the model and do not predict a measured level. Equation (2) gives a* = 10.19 nm and Ha* = 10.956 meV, so the isolated level is at −5.478 meV. Let the donors be 120 nm apart, a density of 5.8×10¹⁴ cm⁻³, which is the regime of high-purity material. Then L = 120/10.19 = 11.78, and

α/L: (2.8373/11.778) × 10.956 meV = 2.639 meV
−2π/L³: −(6.2832/11.778³) × 10.956 meV = −0.042 meV
E₀ = −5.478 + 2.639 − 0.042 = −2.881 meV.  (26)

This is −2.88×10⁻³ eV. Direct solution gives −2.8814 meV, against −2.8808 meV from three terms before rounding. The difference is the L⁻⁶ term, −0.0006 meV. The band width from Γ to R is 0.008 meV, so a level taken at Γ would lie about 0.004 meV below the centre, a tenth of the L⁻³ term.

If the level is read as minus the ionization energy, it makes the donor appear little more than half as deep as it is in the isolated limit. The shift is a property of the periodic charged cell, and subtracting α/L restores the depth to within 0.05 meV in this model.

An atomistic cell of this size would hold about 8×10⁷ atoms. A 512-atom cell has an edge of 2.26 nm, or L = 0.222. There the three terms give −6173 meV, which is meaningless. The solved Γ level is −0.484 meV, close to the limit −0.472 meV from (23). These digits belong to the parabolic model: the longest-wavelength plane waves that enter have a parabolic kinetic energy of 4.4 eV, about three times the gap, so the size of the displacement in real GaAs cannot be read from them. In the model such a cell contains a slightly displaced band edge and no separate donor level.

In real GaAs the images need not keep the charge +1 that the model gives them. At 4.2 K, where kT is 0.36 meV, the equilibrium law for independent donors with a non-degenerate electron gas gives an ionized fraction of 4×10⁻⁴ in uncompensated material. Nearly all neighbours are then neutral, and in the frozen-cloud model (25) replaces the shift of about 2.6 meV by one of 0.04 meV. That model omits the polarization of the neutral neighbours (polarizability 9/2 in effective units) by a donor that has lost its electron, an L⁻⁴ term of about 0.02 meV at this spacing. High-purity GaAs usually contains acceptors as well. Each takes an electron from a donor, so at 4.2 K the ionized fraction is close to the ratio of acceptors to donors, for example 30 per cent at a ratio of 0.3. At 77 K, kT is 6.6 meV and the estimate without acceptors gives 96 per cent ionized if only the ground state is counted, and about 88 per cent if the n = 2 states are counted as bound; the charge of the freed electrons is then mobile, not a fixed uniform background. Real donors are also placed at random, so no single value of L describes their surroundings.

Three further omissions, estimated here by their effect on the depth below the host band edge, are smaller than the 1/L shift, but two of them, the polar coupling and the central-cell potential, can exceed the L⁻³ term. If the band energy is K − (1−m)²K²/E_g, with K the parabolic kinetic energy and a rough gap E_g of 1500 meV, the K² term alone moves the level by −0.087 meV. This uses ⟨K²⟩ = 5/4, which follows from Kψ₀ = (1/r − 1/2)ψ₀ with ⟨1/r²⟩ = 2 and ⟨1/r⟩ = 1. The net effect is smaller, because the donor potential also acts on the valence-band part of the state. In a two-band model this cancels most of the shift and leaves between −0.01 and −0.02 meV. If 0.067 is taken as the mass before coupling to polar lattice vibrations, that coupling, with a rough Fröhlich constant of 0.072, raises the mass by the weak-coupling factor 1 + 0.072/6 and the binding by 0.065 meV. An assumed extra potential of 1 eV over one primitive cell at the donor would move the level by 0.014 meV. The shift is proportional to this assumed strength and matches the L⁻³ term at about 3 eV; measured levels of different donor species in GaAs differ by amounts of order 0.1 meV. The L⁻³ term is a well-defined correction within the effective-mass model, but at this spacing it is smaller than the 0.11 meV by which a one per cent change in ε moves the isolated level. The numerical output below lists the values for the other cell sizes.

Computed results

```
MODEL, effective atomic units (a*, Ha*)
alpha, Ewald                        2.837297
alpha, direct sum of neutral cubes  2.83730
potential of background cube centre 2.38008 /L
potential of the other cells        0.06638 /L
r^2 coefficient, angular average    2.094395 /L^3
2 pi/3                              2.094395
<r^2> in 1s                         3.000000 a*^2
second-order coefficient of r^2     -32.2500
coefficient of 1/L^6                -141.46
Gaussian basis error, free donor    7.7e-08 Ha*
L (a*), solved level, three terms, difference (Ha*)
  10  -0.222708  -0.222553  -1.55e-04
  12  -0.267245  -0.267195  -5.00e-05
  14  -0.299645  -0.299626  -1.94e-05
  16  -0.324212  -0.324203  -8.63e-06
  20  -0.358923  -0.358921  -2.24e-06
1/L^3 coefficient from L=20         -6.3011
minus 2 pi                          -6.2832
1/L^6 coefficient from L=14         -146.4
E(16)-E(12), plane waves            -0.05694 Ha*
E(16)-E(12), Gaussians              -0.05697 Ha*
width Gamma to R, L=10              3.61e-03 Ha*
width Gamma to R, L=12              5.86e-04 Ha*
ln width ratio, solved              1.82
ln width ratio, L exp(-L)           1.82
EXAMPLE, donor in GaAs (rough parameters)
mass ratio, dielectric constant     0.067, 12.9
a*                                  10.19 nm
Ha*                                 10.956 meV
cell edge                           120 nm = 11.778 a*
donor density                       5.79e+14 cm^-3
atoms in such a cell                7.7e+07
isolated level                      -5.478 meV
1/L term                            2.639 meV
1/L^3 term                          -0.0421 meV
1/L^6 term                          -0.00058 meV
level, three terms                  -2.8808 meV
level, solved                       -2.8814 meV
donor band width, Gamma to R        0.0078 meV
512-atom cell edge                  2.26 nm = 0.222 a*
  Gamma level, solved               -0.484 meV
  small-cell limit                  -0.472 meV
  three-term formula (invalid)      -6173 meV
NEGLECTED EFFECTS at the 120 nm spacing
shift if images are neutral         0.0421 meV
non-parabolicity (gap 1500 meV)    -0.087 meV
Frohlich coupling                   0.072
polaron mass, gain in binding       0.065 meV
central cell, 1 eV in one unit cell 0.014 meV
kT, ionized fraction at  4.2 K      0.362 meV, 4.1e-04
kT, ionized fraction at 77.0 K      6.635 meV, 9.6e-01
```
